# Internal Displacement Enters the Shear Potential d but Not b in Zincblende

## 1. Four bonds, two strains

Put an anion at the origin of a zincblende crystal with cubic lattice constant \(a\). Its four cation neighbours sit at \(\mathbf R^0_\nu=(a/4)\,\mathbf s_\nu\), with

\[
\mathbf s_1=(1,1,1),\quad \mathbf s_2=(1,-1,-1),\quad \mathbf s_3=(-1,1,-1),\quad \mathbf s_4=(-1,-1,1).
\]

The bond length is \(r_0=\sqrt3\,a/4\). In each bond \(s_xs_ys_z=1\), so \(s_ys_z=s_x\).

A homogeneous strain \(\varepsilon\) (symmetric, tensor shear components) does not fix the atomic positions completely, because the two sublattices may also shift rigidly against each other. Let \(\mathbf u\) be the displacement of the cations relative to the anions beyond the homogeneous strain:

\[
\mathbf R_\nu=(1+\varepsilon)\mathbf R^0_\nu+\mathbf u .
\]

To first order the squared bond length changes by \(2\mathbf R^0_\nu\cdot\delta\mathbf R_\nu\).

**Tetragonal strain.** For \(\varepsilon=\mathrm{diag}(-e,-e,2e)\) and \(\mathbf u=0\), the change is \((a^2/8)(-e-e+2e)=0\) for every bond. The bonds turn but do not stretch. The twofold rotations about \(x,y,z\) still exchange the four bonds, so their forces on the central atom cancel.

**Shear strain.** For \(\varepsilon_{yz}=\varepsilon_{zy}=e\) and \(\mathbf u=(u,0,0)\), we have \(\delta\mathbf R_\nu=(u,\;aes_z/4,\;aes_y/4)\), hence

\[
\delta(R_\nu^2)=\frac a2\Big[s_xu+\frac{ae}{4}\,2s_ys_z\Big]=\frac a2\,s_x\Big(u+\frac{ae}{2}\Big).
\]

With \(u=0\) and \(e>0\), the two bonds with \(s_x=1\) stretch and the other two shorten, so the central atom is pulled along \(x\). Bonds of fixed length would require \(u=-ae/2\). Real bonds compromise, which is expressed by the internal-strain parameter \(\zeta\):

\[
u_x=-\zeta\,\frac a2\,\varepsilon_{yz}\quad\text{and cyclic}. \tag{1}
\]

## 2. Springs that fix \(\zeta\)

Keating springs have a stretching constant \(\alpha\) and an angular constant \(\beta\). The energy per cell is

\[
U=\frac{3}{8r_0^2}\Big[\alpha\sum_\nu(R_\nu^2-r_0^2)^2+2\beta\sum_{\nu<\mu}\Big(\mathbf R_\nu\cdot\mathbf R_\mu+\frac{r_0^2}{3}\Big)^2\Big].
\]

The factor 2 counts the angles at both atoms. From section 1, the stretching sum is \(4(a^2/4)(u+ae/2)^2=a^2(u+ae/2)^2\). For a pair of bonds with signs \(\mathbf s,\mathbf s'\),

\[
\delta(\mathbf R\cdot\mathbf R')=\frac a4(s_x+s'_x)u+\frac{a^2e}{8}(s_ys'_z+s_zs'_y).
\]

Pair (1,2) gives \((a/2)(u-ae/2)\), pair (3,4) gives its negative, and the four mixed pairs give zero. The angular sum is therefore \((a^2/2)(u-ae/2)^2\). Since \(3a^2/(8r_0^2)=2\),

\[
U=2\alpha\Big(u+\frac{ae}2\Big)^2+2\beta\Big(u-\frac{ae}2\Big)^2 .
\]

The second derivative with respect to \(u\) is \(K=4(\alpha+\beta)\). Setting the first derivative to zero gives

\[
u=-\frac{\alpha-\beta}{\alpha+\beta}\,\frac{ae}{2},\qquad \zeta=\frac{\alpha-\beta}{\alpha+\beta}.
\]

For \(\beta\to0\) the bond lengths win and \(\zeta=1\). For \(\alpha=\beta\) the two tendencies cancel and \(\zeta=0\). The example uses \(\alpha=41\) N/m and \(\beta=9\) N/m, so \(\zeta=32/50=0.64\) and \(K=200\) N/m. Numerical minimization of the full nonlinear energy reproduces \(\zeta\), and its numerical second derivative reproduces \(K\).

## 3. The same result without springs

Assume a stable unstrained crystal and zero macroscopic electric field. For any interatomic forces, the part of the energy that involves \(\mathbf u\) begins as

\[
U=\tfrac12K u^2+\sum_{ijk}G_{i,jk}\,u_i\varepsilon_{jk},\qquad K>0 .
\]

There is no term linear in \(\mathbf u\) alone, since the site group \(T_d\) leaves no vector invariant. The same group restricts \(G\).

1. The twofold rotation about \(z\) reverses \(x\) and \(y\). A component survives if its indices \(x\) and \(y\) together occur an even number of times. The other two rotations give the same condition for the other pairs, so the numbers of \(x\), \(y\) and \(z\) indices have equal parity.
2. Three indices cannot be shared out as three even numbers. All three numbers are odd, so \(x,y,z\) occur once each.
3. The threefold rotations make the surviving components equal. The mirrors and fourfold rotation-reflections leave the product \(xyz\) unchanged, so they do not remove them.

One constant \(G\) remains. As \(\varepsilon_{yz}\) and \(\varepsilon_{zy}\) both appear in the sum,

\[
U=\tfrac12Ku^2+2G(u_x\varepsilon_{yz}+u_y\varepsilon_{zx}+u_z\varepsilon_{xy}),\qquad u_x=-\frac{2G}{K}\varepsilon_{yz}.
\]

This is equation (1) with \(\zeta=4G/(Ka)\). In group language, strain decomposes into \(A_1\) (volume), \(E\) (tetragonal) and \(T_2\) (shear), while \(\mathbf u\) is a \(T_2\) vector. A linear response connects equal representations.

**Finite diagonal strain.** The three twofold rotations survive any diagonal strain, and no nonzero vector is invariant under all three. The force on \(\mathbf u\) at \(\mathbf u=0\) is therefore zero at any strength. The solution \(\mathbf u=0\) continues from the unstrained crystal as long as it stays stable; a spontaneous sublattice shift would end it.

As a test, the spring model was given the strain \(\mathrm{diag}(0.03,-0.02,0.01)\) and started from \(\mathbf u=(0.02,-0.01,0.015)a\). It relaxed to components below \(10^{-7}a\).

**Lower site symmetry.** To see that the site symmetry is responsible, double the strength of the angular springs that involve one chosen bond. The twofold rotations are then lost. A strain \(\mathrm{diag}(-1,-1,2)\,\%\) now produces \(|\mathbf u|=0.00057\) nm, whereas with equal springs it again stays below \(10^{-7}a\).

## 4. What the valence top can feel

Leave out spin at first. The valence top at \(\Gamma\) is a triplet that transforms like \(x,y,z\). Time reversal makes its strain Hamiltonian real and symmetric in that basis, so \(H_{ij}\) transforms like a symmetric tensor.

A linear coupling to strain has four indices. Equal parity now requires all three index counts to be even, so indices occur in pairs. With the threefold rotations and mirrors this leaves three constants:

\[
H_{xx}=l\varepsilon_{xx}+m(\varepsilon_{yy}+\varepsilon_{zz}),\qquad H_{yz}=n\,\varepsilon_{yz}\quad\text{and cyclic}.
\]

These are electron energies. The deformation potentials are

\[
b=\frac{l-m}{3},\qquad d=\frac{n}{\sqrt3}.
\]

A linear coupling to \(\mathbf u\) has three indices, exactly as \(G\) had. It has one constant \(g\):

\[
H_{yz}=g\,u_x\quad\text{and cyclic},\qquad H_{xx}=H_{yy}=H_{zz}=0 .
\]

There are thus two independent obstacles to a contribution to \(b\). Tetragonal strain produces no \(\mathbf u\), and a \(\mathbf u\) imposed by other means has no tetragonal matrix element at first order.

Let \(n_c\) be the shear constant with the sublattices clamped to the homogeneous strain. Insert (1):

\[
H_{yz}=n_c\varepsilon_{yz}+g\Big(-\zeta\frac a2\varepsilon_{yz}\Big)
\;\Rightarrow\; n=n_c-\frac{\zeta ag}{2}.
\]

Dividing by \(\sqrt3\), and noting that \(l-m\) has not changed, gives

\[
\boxed{\,d=d_c-\frac{\zeta a g}{2\sqrt3},\qquad b=b_c\,} \tag{2}
\]

Symmetry permits the extra term in \(d\) but does not set its size or sign. The term vanishes if \(\zeta\) or \(g\) happens to vanish. The value of \(d_c\) depends on the choice of homogeneous strain as the reference for \(\mathbf u\); the total \(d\) does not.

**Spin-orbit coupling.** The top becomes the fourfold \(\Gamma_8\) level, described by spin-3/2 matrices \(J_i\). Four-dimensional Hermitian operators that are even under time reversal number six: the unit matrix and the five traceless symmetrized products of two \(J\)'s. These products transform as a symmetric tensor, so the index count is unchanged and \(\mathbf u\) couples as \(u_x(J_yJ_z+J_zJ_y)\) and cyclic.

In the bond model below with spin added, the normalized overlap of the \(u_x\) coupling with the tetragonal operators is below \(10^{-6}\). With the \(\varepsilon_{yz}\) operator its magnitude is 1.000000.

**Second order.** Equation (2) is a first-order statement. A product such as \(u_z^2\) has paired indices and may enter \(H_{zz}-H_{xx}\). Since \(u_z\propto\varepsilon_{xy}\), this is a tetragonal splitting quadratic in shear. In the bond model, doubling \(u_z\) from \(2\times10^{-4}\) to \(4\times10^{-4}\) nm multiplies it by 4.0000.

## 5. A bond model with explicit b, d and g

Take \(s\) and \(p\) orbitals with nearest-neighbour hopping proportional to \(r^{-\eta}\). With \(\mathbf n_\nu=\mathbf R_\nu/r_\nu\) and \(W=V_{pp\sigma}-V_{pp\pi}\), the anion–cation \(p\) hopping at \(\Gamma\) is

\[
P_{ij}=\sum_\nu\Big(\frac{r_0}{r_\nu}\Big)^{\eta}\big[V_{pp\pi}\delta_{ij}+Wn_in_j\big].
\]

Without strain \(\sum_\nu n_in_j=\tfrac43\delta_{ij}\), so \(P_{ij}=P\delta_{ij}\) with \(P=\tfrac43(V_{pp\sigma}+2V_{pp\pi})\). If the two \(p\) levels differ by \(\Delta E_p\), the valence triplet lies at

\[
E=\bar E-\sqrt{P^2+(\Delta E_p/2)^2},\qquad \frac{dE}{dP}=-\kappa,\quad \kappa=\frac{P}{\sqrt{P^2+(\Delta E_p/2)^2}} .
\]

The product of the anion and cation amplitudes is \(-\kappa/2\), and each hop occurs in both directions, so \(\delta H_{ij}=-\kappa\,\delta P_{ij}\). The unstrained triplet has no \(s\) component; \(s\)–\(p\) hopping therefore enters at second order.

**Traceless diagonal strain \(e_i\).** Bond lengths do not change at first order, and \(\delta n_i=e_in_i\). Then \(\delta P_{ii}=W\sum_\nu2e_in_i^2=\tfrac83We_i\). For a traceless strain \(H_{ii}=(l-m)e_i\), so

\[
l-m=-\tfrac83\kappa W,\qquad b=-\tfrac89\kappa W .
\]

**Shear \(\varepsilon_{yz}=e\) with \(u_x=u\).** Divide \(\delta(R_\nu^2)\) from section 1 by \(2r_0^2\) to get the relative stretch:

\[
\frac{\delta r_\nu}{r_0}=\tfrac23s_xq,\qquad q=e+\frac{2u}{a}.
\]

For each bond \(n_yn_z=s_x/3\). The product changes by \(e(n_y^2+n_z^2)=2e/3\) through the strain, and by \(-2(\delta r_\nu/r_0)n_yn_z=-4q/9\) through normalization. The hopping strength adds \(-\eta(\delta r_\nu/r_0)n_yn_z=-2\eta q/9\). Four bonds give

\[
\delta P_{yz}=W\Big[\tfrac83e-\tfrac89(2+\eta)q\Big].
\]

Multiply by \(-\kappa\). The coefficient of \(u\) is \(g\), and relaxation sets \(q=(1-\zeta)e\):

\[
g=\frac{16}{9}\frac{\kappa W(2+\eta)}{a},\qquad
d=-\frac{\kappa W}{\sqrt3}\Big[\frac83-\frac89(2+\eta)(1-\zeta)\Big].
\]

At \(\zeta=1\) no bond stretches at first order, \(\eta\) drops out and \(d=\sqrt3\,b\). This is \(n=l-m\), the condition for an isotropic strain response of the triplet. At \(\zeta=0\), \(d_c=\tfrac89(\eta-1)\kappa W/\sqrt3\), which has the opposite sign to \(b\) when \(\eta>1\) and \(\kappa W>0\).

**Numbers.** The round parameters lie in the rough regime of GaAs: \(a=0.565\) nm, \(V_{pp\sigma}=3.0\) eV, \(V_{pp\pi}=-0.8\) eV, \(\Delta E_p=2.6\) eV, \(\eta=2\). Then \(W=3.8\) eV, \(P=1.867\) eV and \(\kappa=1.867/\sqrt{1.867^2+1.3^2}=0.821\). It follows that \(b=-2.77\) eV and \(g=39.2\) eV/nm. Equation (2) reads

\[
d=1.60-\frac{0.64\times0.565\times39.25}{2\sqrt3}=1.60-4.10=-2.50\ \text{eV}.
\]

Diagonalization with finite differences in the strain (for \(b\) and \(d\)) and in \(\mathbf u\) (for \(g\)) agrees with all three formulas. Here the internal displacement reverses the sign of \(d\), while \(b\) is \(-2.77\) eV with clamped and with relaxed sublattices. The reversal depends on the assumed length law: \(d_c\propto\eta-1\) vanishes at \(\eta=1\) and is negative below it, so the model does not settle the sign of \(d_c\) in a real crystal.

## 6. Two films with the same misfit

For a film with normal \(\hat{\mathbf N}\) along [001] or [111], in-plane strain \(\varepsilon_\parallel\) and normal strain \(\varepsilon_\perp\),

\[
\varepsilon=\varepsilon_\parallel\mathbf 1+(\varepsilon_\perp-\varepsilon_\parallel)\hat{\mathbf N}\hat{\mathbf N}^{T}.
\]

Let \(D\) be the energy of the orbital along the normal minus that of the in-plane pair. On (001), \(D=H_{zz}-H_{xx}=(l-m)(\varepsilon_\perp-\varepsilon_\parallel)\). On (111), each off-diagonal strain is \(\varepsilon_s=(\varepsilon_\perp-\varepsilon_\parallel)/3\), and the triplet energies relative to their mean are \(2n\varepsilon_s\) and twice \(-n\varepsilon_s\). Hence

\[
D_{001}=3b(\varepsilon_\perp-\varepsilon_\parallel),\qquad D_{111}=3n\varepsilon_s=\sqrt3\,d(\varepsilon_\perp-\varepsilon_\parallel).
\]

Set \(\varepsilon_\parallel=-1\%\) and let the springs relax \(\varepsilon_\perp\) and \(\mathbf u\) together.

- **(001):** \(\varepsilon_\perp=0.932\%\) and \(\mathbf u=0\). The linear law gives \(3(-2.772)(0.01932)\) eV \(=-161\) meV. Full diagonalization gives \(-164\) meV, clamped or relaxed.
- **(111):** \(\varepsilon_\perp=0.581\%\), \(\varepsilon_s=0.527\%\) and \(u_x=u_y=u_z=-0.00095\) nm. The linear law gives \(\sqrt3(-2.497)(0.01581)\) eV \(=-68\) meV, and full diagonalization \(-74\) meV. Setting \(\mathbf u=0\) at the same strain gives \(+41\) meV, so in this model, where \(d_c>0\), the order of the orbitals is reversed.

Terms beyond first order thus change the splitting by 2% on (001) and 8% on (111), relative to the linear law. A single component \(u_z\) of the (111) size gives a second-order tetragonal splitting \(H_{zz}-H_{xx}\) of \(+0.5\) meV (the program prints the opposite difference, in-plane minus \(z\)). In the (111) film itself the threefold axis forbids a net tetragonal part.

**The \(\Gamma_8\) gap.** The states with angular momentum \(\pm3/2\) along the normal contain no orbital along it and shift by \(-D/3\). The \(\pm1/2\) states contain it with weight 2/3 and shift by \(2D/3-D/3=D/3\). For strong spin-orbit coupling the gap is \(2|D|/3\).

At finite spin-orbit splitting \(\Delta\), the \(\pm1/2\) states mix with the split-off states through the matrix

\[
\begin{pmatrix}D/3&\sqrt2D/3\\ \sqrt2D/3&-\Delta\end{pmatrix}.
\]

With \(\Delta=350\) meV and \(D=-164\) meV, its upper eigenvalue is \(-36\) meV. The gap to the \(\pm3/2\) states at \(+55\) meV is then about 90 meV, as full diagonalization finds, against 107 meV from two thirds of the linear law. On (111) the full gap is 46 meV, equal to two thirds of the linear value because nonlinearity and mixing nearly cancel. At 300 K, \(k_BT=26\) meV, so the gap at \(\Gamma\) is about \(3.5\,k_BT\) on (001) and \(1.8\,k_BT\) on (111). How the holes divide between the two doublets also depends on the band masses, which are not treated here.

## 7. Beside real GaAs

Measured values for GaAs are roughly \(b\approx-2\) eV and \(d\approx-5\) eV. The model overestimates \(|b|\) and gives about half of \(|d|\), so its splittings are illustrations and not predictions. Even the comparison of the two films does not carry over. With the measured \(b\) and \(d\), and the normal strains of about 0.93% and 0.49% that the elastic constants of GaAs give, the linear law yields about \(-116\) meV on (001) and \(-130\) meV on (111). The two splittings are then of similar size, whereas in the model the (111) value is less than half the (001) value. The formulas of section 5 give \(d/b=\sqrt3\,[1-(2+\eta)(1-\zeta)/3]\). This is 0.90 here and cannot exceed \(\sqrt3\) for \(\zeta\le1\) and \(\eta\ge0\), while the measured ratio is about 2.5. An on-site term \(+0.5\,\text{eV}\,(r_0/r)^{\eta}n_in_j\) per bond on both atoms only replaces \(\kappa W\) by \(\kappa W-0.5\) eV; it gives \((b,d)=(-2.33,-2.10)\) eV with the same ratio. Raising \(\eta\) to 3 gives \((-2.77,-1.92)\) eV. Neither change repairs \(d\), and neither lets \(\mathbf u\) into \(b\).

The assumption of zero field fails in an unscreened (111) film, where shear produces a piezoelectric polarization along the normal. With rough values \(e_{14}=0.16\) C/m² and relative permittivity 13, the field is

\[
\frac{2\sqrt3\,e_{14}\varepsilon_s}{\epsilon_0\epsilon_r}\approx0.25\ \text{MV/cm},
\]

a band tilt of 25 meV/nm. Across 3 nm this is about as large as the orbital splitting. Its effect on the sublattices is small: with a Born charge of 2, the field-driven displacement is 2.5% of the strain-driven one, or about 0.1 eV in \(d\). The softer \(K\approx150\) N/m implied by the transverse optical frequency of GaAs raises this to about 3%. The splittings above are those of a uniformly strained bulk crystal. In a film only a few nanometres thick, confinement also separates heavy and light holes, and it can do so by more than the strain does. Real films may also relax by forming dislocations. If half the misfit strain is lost, the linear splittings halve, but a uniform remaining strain obeys the same selection rule. The remaining digits are in the numerical output.

## Numbers as computed

```
INPUT a = 0.565 nm; alpha, beta = 41.0 9.0 N/m; eta = 2.0
INPUT E_s, E_p anion = -8.3 1.0 eV; cation = -2.7 3.6 eV
INPUT V_ss, V_sa_pc, V_pa_sc = -1.6 1.9 2.5 eV
INPUT V_pp_sigma, V_pp_pi = 3.0 -0.8 eV; spin-orbit = 0.35 eV
Site operations: unstrained, tetragonal, orthorhombic, shear = 24 8 4 4
Invariant vectors: tetragonal, orthorhombic, shear = 0 0 1
Invariant couplings: vector-strain, strain-triplet = 1 3
zeta = 0.6400; K = 200.00 N/m
Control, 2% tetragonal strain: |u| = 0.00057 nm with unequal angular springs
Same strain, full site symmetry: |u| < 1e-7 a is True
W = 3.800 eV; P = 1.8667 eV; kappa = 0.8206
b clamped, relaxed = -2.7718, -2.7718 eV
d clamped, relaxed = 1.6003, -2.4965 eV
g = 39.247 eV/nm; internal part of d = -4.0968 eV
Shift of d on doubling the strain step = 5.6e-07 eV
Fourfold top: overlap of u coupling with E, T2 strain = 4.6e-14, 1.000000
Tetragonal splitting ratio on doubling u = 4.0000
FILMS: in-plane strain = -1.00 %
(001) normal strain = 0.9321 %; off-diagonal strain = 0.0000 %
(001) |u| = 0.000000 nm; u_x = 0.000000 nm
(001) splitting, linear law = -160.67 meV
(001) splitting, full relaxed = -164.13 meV
(001) splitting, full clamped = -164.13 meV
(001) spin-orbit top gap, full = 90.43 meV; 2/3 of linear = 107.11 meV
(111) normal strain = 0.5808 %; off-diagonal strain = 0.5269 %
(111) |u| = 0.001652 nm; u_x = -0.000954 nm
(111) splitting, linear law = -68.35 meV
(111) splitting, full relaxed = -73.71 meV
(111) splitting, full clamped = 41.03 meV
(111) spin-orbit top gap, full = 45.60 meV; 2/3 of linear = 45.57 meV
Second-order tetragonal splitting from u_z of the (111) size = -0.465 meV
On-site field 0.5 eV: b, d = -2.327, -2.096 eV
Hopping exponent 3: b, d = -2.772, -1.920 eV
INPUT rough e14, eps_r, Born charge = 0.16 C/m2, 13.0 , 2.0
(111) piezoelectric field = 0.254 MV/cm; band tilt = 25.4 meV/nm
Field-driven u / strain-driven u = 0.0246
Thermal energy at 300 K = 25.85 meV
```
